# Embedded-atom heat flux and site-energy balance in a copper cluster: test program

```python
"""Embedded-atom heat flux of a displaced copper cluster.

Result under test, for site energies
    e_i = m v_i^2/2 + F(rho_i) + (1/2) sum_j phi(r_ij),  rho_i = sum_j f(r_ij):
    V J = d/dt sum_i r_i e_i
        = sum_i v_i e_i
          - sum_{i != j} r_ij [phi'/2 + F'(rho_j) f'] (u_ij . v_i)
with r_ij = r_i - r_j and u_ij its unit vector.
Model: F = -xi sqrt(rho), f = exp(-2q(r/r0-1)) w(r),
phi = 2A exp(-p(r/r0-1)) w(r), w a smooth cutoff.
Units: nm, ps, eV; mass in eV ps^2/nm^2.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson

# Rough copper inputs and round model exponents
LATTICE = 0.36            # nm
COHESIVE = 3.5            # eV per atom
P_EXP, Q_EXP = 11.0, 2.3
MASS_U = 63.5             # atomic mass units
TEMPERATURE = 300.0       # K
SPREAD = 0.007            # nm, random displacement per component
ROUGH_BULK_MODULUS = 140.0   # GPa
ROUGH_SIGMA = 6e7         # S/m, electrical conductivity
ROUGH_LATTICE_KAPPA = 10.0   # W/(m K)

R0 = LATTICE / np.sqrt(2)
KB = sc.k / sc.e
MASS = MASS_U * sc.atomic_mass * 1e6 / sc.e
ATOM_VOLUME = LATTICE**3 / 4
Potential = namedtuple("Potential", "A xi start end")


def radial(pot, r):
    """Return f, f', phi, phi' at distances r."""
    width = pot.end - pot.start
    x = np.clip((r - pot.start) / width, 0.0, 1.0)
    w = 1 - 10 * x**3 + 15 * x**4 - 6 * x**5
    dw = -30 * x**2 * (1 - x)**2 / width
    ef = np.exp(-2 * Q_EXP * (r / R0 - 1))
    ep = 2 * pot.A * np.exp(-P_EXP * (r / R0 - 1))
    return (ef * w, ef * (dw - 2 * Q_EXP / R0 * w),
            ep * w, ep * (dw - P_EXP / R0 * w))


def fcc_points(radius):
    n = int(np.ceil(2 * radius / LATTICE)) + 1
    grid = np.arange(-n, n + 1)
    pts = np.array(np.meshgrid(grid, grid, grid, indexing="ij")).reshape(3, -1).T
    pts = pts[pts.sum(axis=1) % 2 == 0]
    order = np.argsort((pts**2).sum(axis=1), kind="stable")
    pts = pts[order] * LATTICE / 2
    return pts[np.linalg.norm(pts, axis=1) < radius]


SHELL_R = np.linalg.norm(fcc_points(1.2)[1:], axis=1)


def bulk_energy(pot, strain):
    f, _, phi, _ = radial(pot, SHELL_R * (1 + strain))
    return 0.5 * phi.sum() - pot.xi * np.sqrt(f.sum())


def fit_potential(start, end):
    """Solve A and xi from cohesive energy and zero pressure."""
    f, df, phi, dphi = radial(Potential(1.0, 1.0, start, end), SHELL_R)
    root = np.sqrt(f.sum())
    matrix = [[0.5 * phi.sum(), -root],
              [0.5 * (SHELL_R * dphi).sum(), -(SHELL_R * df).sum() / (2 * root)]]
    A, xi = np.linalg.solve(matrix, [-COHESIVE, 0.0])
    return Potential(A, xi, start, end)


def bulk_modulus(pot, h=1e-3):
    second = (bulk_energy(pot, h) - 2 * bulk_energy(pot, 0.0)
              + bulk_energy(pot, -h)) / h**2
    return second / (9 * ATOM_VOLUME) * sc.e * 1e27 / 1e9


def geometry(pot, pos):
    d = pos[:, None, :] - pos[None, :, :]
    r = np.sqrt((d**2).sum(axis=2))
    np.fill_diagonal(r, 2 * pot.end)      # no self-interaction
    return d, r


def site_potential(pot, pos):
    f, _, phi, _ = radial(pot, geometry(pot, pos)[1])
    return -pot.xi * np.sqrt(f.sum(axis=1)) + 0.5 * phi.sum(axis=1)


def site_energy(pot, pos, vel):
    return site_potential(pot, pos) + 0.5 * MASS * (vel**2).sum(axis=1)


def derivatives(pot, pos):
    d, r = geometry(pot, pos)
    f, df, _, dphi = radial(pot, r)
    rho = f.sum(axis=1)
    return d, r, d / r[:, :, None], df, dphi, rho, -pot.xi / (2 * np.sqrt(rho))


def forces(pot, pos):
    _, _, u, df, dphi, _, dF = derivatives(pot, pos)
    slope = dphi + (dF[:, None] + dF[None, :]) * df
    return -(slope[:, :, None] * u).sum(axis=1)


def pair_power(pot, pos, vel):
    """Power passed from atom j to atom i, and its ingredients."""
    _, _, u, df, dphi, _, dF = derivatives(pot, pos)
    g = 0.5 * dphi + dF[None, :] * df
    along_i = np.einsum("ijk,ik->ij", u, vel)
    along_j = np.einsum("ijk,jk->ij", u, vel)
    return -(g * along_i + g.T * along_j), g, along_i, along_j


def flux_parts(pot, pos, vel, weight="neighbour"):
    """Convective and transfer parts of V J for a choice of embedding weight."""
    d, _, u, df, dphi, _, dF = derivatives(pot, pos)
    own, other = dF[:, None], dF[None, :]
    embed = {"neighbour": other, "symmetrised": 0.5 * (own + other),
             "own site": own, "none": 0.0 * other}[weight]
    g = 0.5 * dphi + embed * df
    along_i = np.einsum("ijk,ik->ij", u, vel)
    convective = (vel * site_energy(pot, pos, vel)[:, None]).sum(axis=0)
    return convective, -np.einsum("ij,ijk->k", g * along_i, d)


def moment(pot, pos, vel):
    return (pos * site_energy(pot, pos, vel)[:, None]).sum(axis=0)


def kinetic_temperature(vel):
    return MASS * (vel**2).sum() / ((3 * len(vel) - 3) * KB)


def vec(v, digits=4):
    return " ".join(f"{c:.{digits}f}" for c in v)


# Potential and its bulk checks
pot = fit_potential(0.60, 0.70)
B = bulk_modulus(pot)
assert min(bulk_energy(pot, 0.01), bulk_energy(pot, -0.01)) > bulk_energy(pot, 0.0)
assert abs(B / ROUGH_BULK_MODULUS - 1) < 0.25
block = fcc_points(1.45)
assert abs(site_potential(pot, block)[0] + COHESIVE) < 1e-9

# Displaced cluster with thermal velocities and zero total momentum
rng = np.random.default_rng(7)
pos = fcc_points(0.40)
N = len(pos)
assert N == 19
pos = pos + SPREAD * rng.standard_normal((N, 3))
vel = rng.standard_normal((N, 3))
vel -= vel.mean(axis=0)
vel *= np.sqrt(TEMPERATURE / kinetic_temperature(vel))

# Forces against the numerical gradient of the total energy
h = 1e-5
numeric_force = np.zeros_like(pos)
for i in range(N):
    for k in range(3):
        shift = np.zeros_like(pos)
        shift[i, k] = h
        numeric_force[i, k] = -(site_potential(pot, pos + shift).sum()
                                - site_potential(pot, pos - shift).sum()) / (2 * h)
force_error = np.abs(numeric_force - forces(pot, pos)).max()
assert force_error < 1e-5

# Site balance and flux against finite differences along the motion
acc = numeric_force / MASS
dt = 1e-5
after = (pos + dt * vel + 0.5 * dt**2 * acc, vel + dt * acc)
before = (pos - dt * vel + 0.5 * dt**2 * acc, vel - dt * acc)
rate_motion = (site_energy(pot, *after) - site_energy(pot, *before)) / (2 * dt)
power, g, along_i, along_j = pair_power(pot, pos, vel)
rate_formula = power.sum(axis=1)
rate_error = np.abs(rate_motion - rate_formula).max()
assert rate_error < 1e-5 and np.abs(rate_formula).max() > 0.1
flux_motion = (moment(pot, *after) - moment(pot, *before)) / (2 * dt)
convective, transfer = flux_parts(pot, pos, vel)
flux = convective + transfer
flux_error = np.linalg.norm(flux - flux_motion)
assert flux_error < 1e-5
wrong = {}
for name in ("symmetrised", "own site", "none"):
    value = sum(flux_parts(pot, pos, vel, name))
    wrong[name] = (value, np.linalg.norm(value - flux_motion))
    assert wrong[name][1] > 1e-2

# Finite-time test: change of the energy moment against the integrated flux
T_RUN = 0.1


def motion(t, y):
    x, v = y.reshape(2, N, 3)
    return np.concatenate([v.ravel(), (forces(pot, x) / MASS).ravel()])


times = np.linspace(0, T_RUN, 401)
run = solve_ivp(motion, (0, T_RUN), np.concatenate([pos.ravel(), vel.ravel()]),
                method="DOP853", rtol=1e-11, atol=1e-12, t_eval=times,
                max_step=1e-3)
assert run.success
states = run.y.T.reshape(-1, 2, N, 3)
moment_change = moment(pot, *states[-1]) - moment(pot, *states[0])


def integrated(weight):
    values = np.array([sum(flux_parts(pot, x, v, weight)) for x, v in states])
    return simpson(values, x=times, axis=0)


flux_integral = integrated("neighbour")
symmetrised_integral = integrated("symmetrised")
drift = abs(site_energy(pot, *states[-1]).sum() - site_energy(pot, *states[0]).sum())
run_error = np.linalg.norm(flux_integral - moment_change)
run_error_sym = np.linalg.norm(symmetrised_integral - moment_change)
assert drift < 1e-7
assert run_error < 1e-6
assert run_error_sym > 1e-4

# Cutoff convergence, potential refitted each time
longer = [fit_potential(0.80, 0.90), fit_potential(1.00, 1.10)]
fluxes = [flux] + [sum(flux_parts(q, pos, vel)) for q in longer]
moduli = [B] + [bulk_modulus(q) for q in longer]
flux_shift = [np.linalg.norm(fluxes[n + 1] - fluxes[n]) for n in (0, 1)]
assert flux_shift[1] < flux_shift[0] < 0.05 * np.linalg.norm(flux)
assert abs(moduli[2] - moduli[1]) < 0.05 * B

# Size of neglected effects
step = np.zeros_like(block)
step[0, 0] = 1e-4
spring = -(forces(pot, block + step)[0, 0]
           - forces(pot, block - step)[0, 0]) / 2e-4
assert spring > 0
omega = np.sqrt(spring / MASS)
x = sc.hbar * omega * 1e12 / (sc.k * TEMPERATURE)
heat_ratio = x**2 * np.exp(x) / np.expm1(x)**2
kappa_e = np.pi**2 / 3 * (sc.k / sc.e)**2 * ROUGH_SIGMA * TEMPERATURE

# Report
print(f"lattice constant (rough input): {LATTICE} nm; r0 = {R0:.4f} nm")
print(f"cohesive energy (rough input): {COHESIVE} eV/atom")
print(f"exponents p, q: {P_EXP}, {Q_EXP}")
print(f"cutoff switched from {pot.start:.2f} to {pot.end:.2f} nm")
print(f"fitted A = {pot.A:.5f} eV, xi = {pot.xi:.5f} eV")
print(f"bulk modulus: {B:.1f} GPa (rough copper {ROUGH_BULK_MODULUS:.0f} GPa)")
print(f"mass: {MASS_U} u = {MASS:.4f} eV ps^2/nm^2")
print(f"atoms: {N}; displacement spread {SPREAD} nm")
print(f"kinetic temperature at start: {kinetic_temperature(vel):.1f} K")
print(f"largest |sum of velocities|: {np.abs(vel.sum(axis=0)).max():.1e} nm/ps")
d, r, u, df, dphi, rho, dF = derivatives(pot, pos)
print("PAIR 0 (centre) and 1 (first shell)")
print(f"r = {r[0, 1]:.5f} nm")
print(f"phi' = {dphi[0, 1]:.5f} eV/nm, f' = {df[0, 1]:.5f} 1/nm")
print(f"F'_0 = {dF[0]:.5f} eV, F'_1 = {dF[1]:.5f} eV")
print(f"phi'/2 + F'_1 f' = {g[0, 1]:.5f} eV/nm")
print(f"phi'/2 + F'_0 f' = {g[1, 0]:.5f} eV/nm")
print(f"u.v_0 = {along_i[0, 1]:.5f}, u.v_1 = {along_j[0, 1]:.5f} nm/ps")
print(f"power from 1 to 0: {power[0, 1]:.5f} eV/ps")
print("SITES: rho, F' (eV), e (eV), de/dt formula, motion (eV/ps)")
energies = site_energy(pot, pos, vel)
for i in (0, 1, N - 1):
    print(f"site {i}: {rho[i]:.4f} {dF[i]:.5f} {energies[i]:.5f} "
          f"{rate_formula[i]:.6f} {rate_motion[i]:.6f}")
print(f"largest site-rate mismatch: {rate_error:.1e} eV/ps")
print(f"largest site rate: {np.abs(rate_formula).max():.4f} eV/ps")
print(f"sum of all site rates: {rate_formula.sum():.1e} eV/ps")
print(f"largest force mismatch: {force_error:.1e} eV/nm")
print("FLUX V J, components x y z in eV nm/ps")
print(f"convective: {vec(convective)}")
print(f"transfer: {vec(transfer)}")
print(f"total, formula: {vec(flux)}")
print(f"total, from motion: {vec(flux_motion)}")
print(f"size of V J: {np.linalg.norm(flux):.4f}; mismatch {flux_error:.1e}")
for name, (value, error) in wrong.items():
    print(f"weight '{name}': {vec(value)}; error {error:.4f}")
volume = N * ATOM_VOLUME
flux_si = np.linalg.norm(flux) / volume * sc.e * 1e30
print(f"nominal volume: {volume:.4f} nm^3; |J| = {flux_si:.3e} W/m^2")
print(f"RUN of {T_RUN} ps, energy moment in eV nm")
print(f"moment change: {vec(moment_change, 6)}")
print(f"integrated flux: {vec(flux_integral, 6)}")
print(f"mismatch: {run_error:.1e}; symmetrised weight: {run_error_sym:.2e}")
print(f"total-energy drift: {drift:.1e} eV")
print(f"kinetic temperature at end: {kinetic_temperature(states[-1][1]):.0f} K")
print("CUTOFF END 0.70 to 0.90, then 0.90 to 1.10 nm")
print(f"flux shifts: {flux_shift[0]:.5f}, {flux_shift[1]:.5f} eV nm/ps")
print(f"modulus shifts: {moduli[1] - moduli[0]:.2f}, "
      f"{moduli[2] - moduli[1]:.2f} GPa")
print("NEGLECTED EFFECTS at 300 K")
print(f"Einstein frequency: {omega:.2f} rad/ps")
print(f"thermal spread at that stiffness: {np.sqrt(KB * TEMPERATURE / spring):.4f} nm")
print(f"quantum/classical heat capacity: {heat_ratio:.3f}")
print(f"electrical conductivity (rough input): {ROUGH_SIGMA:.0e} S/m")
print(f"electronic conductivity of heat (Wiedemann-Franz estimate): {kappa_e:.0f} W/(m K)")
print(f"lattice part (rough input): {ROUGH_LATTICE_KAPPA:.0f} W/(m K); "
      f"ratio {kappa_e / ROUGH_LATTICE_KAPPA:.0f}")
print("checks complete")
```

Output:

```
lattice constant (rough input): 0.36 nm; r0 = 0.2546 nm
cohesive energy (rough input): 3.5 eV/atom
exponents p, q: 11.0, 2.3
cutoff switched from 0.60 to 0.70 nm
fitted A = 0.08541 eV, xi = 1.21381 eV
bulk modulus: 142.3 GPa (rough copper 140 GPa)
mass: 63.5 u = 0.6581 eV ps^2/nm^2
atoms: 19; displacement spread 0.007 nm
kinetic temperature at start: 300.0 K
largest |sum of velocities|: 2.2e-16 nm/ps
PAIR 0 (centre) and 1 (first shell)
r = 0.26275 nm
phi' = -5.18090 eV/nm, f' = -15.58393 1/nm
F'_0 = -0.16691 eV, F'_1 = -0.22540 eV
phi'/2 + F'_1 f' = 0.92211 eV/nm
phi'/2 + F'_0 f' = 0.01062 eV/nm
u.v_0 = 0.32860, u.v_1 = -0.05822 nm/ps
power from 1 to 0: -0.30239 eV/ps
SITES: rho, F' (eV), e (eV), de/dt formula, motion (eV/ps)
site 0: 13.2218 -0.16691 -3.24387 -1.826641 -1.826642
site 1: 7.2501 -0.22540 -2.69112 -0.464946 -0.464946
site 18: 4.0718 -0.30076 -2.11485 -0.787037 -0.787037
largest site-rate mismatch: 1.3e-07 eV/ps
largest site rate: 1.8266 eV/ps
sum of all site rates: -2.2e-16 eV/ps
largest force mismatch: 3.3e-07 eV/nm
FLUX V J, components x y z in eV nm/ps
convective: -0.4101 -0.2336 -0.0357
transfer: -0.5144 0.3826 -0.7215
total, formula: -0.9246 0.1490 -0.7572
total, from motion: -0.9246 0.1490 -0.7572
size of V J: 1.2043; mismatch 5.8e-08
weight 'symmetrised': -0.7058 0.2295 -0.7264; error 0.2351
weight 'own site': -0.4870 0.3099 -0.6956; error 0.4703
weight 'none': 0.0879 -0.5777 -0.3035; error 1.3263
nominal volume: 0.2216 nm^3; |J| = 8.706e+11 W/m^2
RUN of 0.1 ps, energy moment in eV nm
moment change: -0.028122 -0.028478 -0.054100
integrated flux: -0.028122 -0.028478 -0.054100
mismatch: 1.2e-12; symmetrised weight: 1.92e-02
total-energy drift: 2.0e-12 eV
kinetic temperature at end: 255 K
CUTOFF END 0.70 to 0.90, then 0.90 to 1.10 nm
flux shifts: 0.00172, 0.00007 eV nm/ps
modulus shifts: 1.36, -0.01 GPa
NEGLECTED EFFECTS at 300 K
Einstein frequency: 34.12 rad/ps
thermal spread at that stiffness: 0.0058 nm
quantum/classical heat capacity: 0.939
electrical conductivity (rough input): 6e+07 S/m
electronic conductivity of heat (Wiedemann-Franz estimate): 440 W/(m K)
lattice part (rough input): 10 W/(m K); ratio 44
checks complete
```
